**Adiabatic and isothermal elastic constants of a cubic crystal**

For an unstressed cubic crystal, c44 and c11 − c12 are the same at fixed entropy and at fixed temperature, while B_S − B_T = TVβ²/C. Here T is temperature as an energy, V the volume per atom, C the heat capacity per atom at fixed strain, and β = αB_T, with α the volume expansion coefficient. The program computes quasi-harmonic phonons of a copper-like Morse crystal at 400 K and obtains both sets of constants from strain derivatives. It asserts that the shear constants agree, that c11, c12 and B rise equally, and that the rise matches the value from separately computed thermal expansion. It also asserts that the energy gap grows as the square of a dilation but as the fourth power of a shear. The output shows B rising from 89.17 to 94.06 GPa, with shear differences below 10⁻¹⁰ eV/Å³. In a biaxially strained film, where cubic symmetry is broken, a small shear difference appears and agrees with the general formula. Further lines estimate the effects of anharmonicity, conduction electrons and heat flow.

## Verification by program

```python
# Result under test: for a cubic crystal the adiabatic (S) and isothermal (T)
# elastic constants obey
#   c44_S = c44_T,  (c11-c12)_S = (c11-c12)_T,
#   B_S - B_T = T * beta^2 * V / C,   beta = alpha_V * B_T,
# T: temperature as an energy (eV), V: volume per atom (angstrom^3),
# C: heat capacity per atom at fixed strain (k_B), B: bulk modulus,
# alpha_V: volume expansion coefficient, beta: entropy slope per volume.
# Model: fcc crystal, nearest-neighbour Morse bonds, quasi-harmonic phonons.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import expit
from scipy.linalg import eigh_tridiagonal

DEPTH, ALPHA, R0 = 0.27, 1.8, 2.53       # eV, 1/angstrom, angstrom
MASS_U = 63.546                          # atomic mass of copper, u
TEMP_K = 400.0
KB = sc.k / sc.e                         # eV/K
T0 = KB * TEMP_K
GPA = sc.e / 1e-30 / 1e9                 # GPa per eV/angstrom^3
A0 = np.sqrt(2) * R0                     # lattice constant of static crystal
HALF = np.array([[1, 1, 0], [1, -1, 0], [1, 0, 1],
                 [1, 0, -1], [0, 1, 1], [0, 1, -1]])
# phonon energy in eV from sqrt(force constant in eV/angstrom^2)
TO_EV = sc.hbar * np.sqrt(sc.e / 1e-20 / (MASS_U * sc.atomic_mass)) / sc.e
EYE = np.eye(3)


def wave_factors(n, shift):
    """1-cos(k.R) for six bonds on a mesh with full cubic symmetry."""
    m = np.arange(n) + shift
    grid = np.array(np.meshgrid(m, m, m, indexing="ij")).reshape(3, -1).T
    f = 1 - np.cos(2 * np.pi * grid @ HALF.T / n)
    return f[f.sum(axis=1) > 1e-9]       # drops uniform translations


MESH = wave_factors(10, 0.5)


def modes(defo, factors=MESH):
    """Static energy per atom and phonon energies of a deformed lattice."""
    vec = (A0 / 2) * HALF @ defo.T
    r = np.linalg.norm(vec, axis=1)
    e = np.exp(-ALPHA * (r - R0))
    slope = 2 * DEPTH * ALPHA * (e - e * e)
    curv = 2 * DEPTH * ALPHA**2 * (2 * e * e - e)
    u = vec / r[:, None]
    proj = u[:, :, None] * u[:, None, :]
    k = (curv[:, None, None] * proj
         + (slope / r)[:, None, None] * (EYE - proj))
    eig = np.linalg.eigvalsh(2 * np.tensordot(factors, k, axes=1))
    assert eig.min() > 0
    return DEPTH * np.sum(e * e - 2 * e), TO_EV * np.sqrt(eig)


def thermo(state, t):
    """Free energy (eV), entropy (k_B), heat capacity (k_B) per atom."""
    static, hw = state
    x = hw / t
    ex = np.exp(-x)
    occ = ex / (1 - ex)
    log = np.log1p(-ex)
    nk = len(hw)
    return (static + np.sum(hw / 2 + t * log) / nk,
            np.sum(x * occ - log) / nk,
            np.sum(x * x * occ * (1 + occ)) / nk)


def constant_entropy_temperature(state, s_ref, t):
    for _ in range(8):
        _, s, c = thermo(state, t)
        t *= np.exp((s_ref - s) / c)
    return t


def unstressed_stretch(t):
    def slope(x):
        return (thermo(modes((x + 1e-4) * EYE), t)[0]
                - thermo(modes((x - 1e-4) * EYE), t)[0])
    return brentq(slope, 0.98, 1.04, xtol=1e-14)


def volume(ref):
    return A0**3 / 4 * np.linalg.det(ref)


def energies(pattern, d, ref, t, factors=MESH):
    """F at fixed temperature, U at fixed entropy, adiabatic temperature."""
    s_ref = thermo(modes(ref, factors), t)[1]
    state = modes((EYE + d * pattern) @ ref, factors)
    ts = constant_entropy_temperature(state, s_ref, t)
    f, s, _ = thermo(state, ts)
    return thermo(state, t)[0], f + ts * s, ts, s_ref


def curvatures(pattern, ref, t, factors=MESH, h=0.002):
    """Second strain derivatives per volume: isothermal, adiabatic."""
    vals = np.array([energies(pattern, j * h, ref, t, factors)[:2]
                     for j in (-2, -1, 0, 1, 2)])
    w = np.array([-1, 16, -30, 16, -1]) / (12 * h * h)
    return w @ vals / volume(ref)


def entropy_slope(pattern, ref, t, h=5e-4):
    up = thermo(modes((EYE + h * pattern) @ ref), t)[1]
    dn = thermo(modes((EYE - h * pattern) @ ref), t)[1]
    return (up - dn) / (2 * h)


TETRA = np.diag([1.0, -1.0, 0.0])
SHEAR = np.array([[0, 1.0, 0], [1.0, 0, 0], [0, 0, 0]])
stretch = unstressed_stretch(T0)
ref = stretch * EYE
vol = volume(ref)
heat = thermo(modes(ref), T0)[2]

# Elastic constants, each as the pair (isothermal, adiabatic)
bulk = curvatures(EYE, ref, T0) / 9
cdiff = curvatures(TETRA, ref, T0) / 2
c44 = curvatures(SHEAR, ref, T0) / 4
c11 = curvatures(np.diag([1.0, 0, 0]), ref, T0)
c12 = curvatures(np.diag([1.0, 1.0, 0]), ref, T0) / 2 - c11
gap = bulk[1] - bulk[0]
TOL = 1e-6                               # eV/angstrom^3, finite differences
assert abs(c44[1] - c44[0]) < TOL
assert abs(cdiff[1] - cdiff[0]) < TOL
assert gap > 1000 * TOL
assert abs(c11[1] - c11[0] - gap) < 1e-3 * gap
assert abs(c12[1] - c12[0] - gap) < 1e-3 * gap
assert np.allclose(c11 - c12, cdiff, atol=1e-4)
assert np.allclose((c11 + 2 * c12) / 3, bulk, atol=1e-4)

# Thermal expansion from the unstressed lattice at two temperatures
dt = 0.02 * T0
alpha_v = 3 * np.log(unstressed_stretch(T0 + dt)
                     / unstressed_stretch(T0 - dt)) / (2 * dt)
beta = alpha_v * bulk[0]
gamma = beta * vol / heat
gap_formula = T0 * beta**2 * vol / heat
assert abs(gap_formula / gap - 1) < 2e-3
assert abs(bulk[1] / bulk[0] - 1 - alpha_v * gamma * T0) < 1e-4

# Entropy slopes: equal for the three axes, zero for shear
for axis in range(3):
    s_axis = entropy_slope(np.diag(EYE[axis]), ref, T0) / vol
    assert abs(s_axis / beta - 1) < 2e-3
s_shear = entropy_slope(SHEAR, ref, T0) / vol
s_tetra = entropy_slope(TETRA, ref, T0) / vol
assert max(abs(s_shear), abs(s_tetra)) < 1e-8


# Energy gap between fixed-entropy and fixed-temperature deformation
def energy_gap(pattern, d):
    out = 0.0
    for x in (d, -d):
        f, u, _, s_ref = energies(pattern, x, ref, T0)
        out += (u - f - T0 * s_ref) / 2
    return out


def power(pattern):
    return np.log2(energy_gap(pattern, 0.01) / energy_gap(pattern, 0.005))


powers = [power(p) for p in (EYE, TETRA, SHEAR)]
assert np.allclose(powers, [2, 4, 4], atol=0.06)

# Temperature change in adiabatic deformation 1 + d*pattern with d = 0.001.
# For the two shears it is of second order in d, so its size and sign depend
# on this definition of strain.
d = 0.001
warm = {}
for name, p in (("dil", EYE), ("tet", TETRA), ("she", SHEAR)):
    warm[name] = [(energies(p, x, ref, T0)[2] - T0) / KB
                  for x in (-d, d, 2 * d)]
odd_part = (warm["dil"][1] - warm["dil"][0]) / 2
assert abs(odd_part / (-gamma * 3 * d * TEMP_K) - 1) < 0.01
for name in ("tet", "she"):
    assert abs(warm[name][2] / warm[name][1] - 4) < 0.05

# Finer phonon mesh, lower temperature, hydrostatic compression
fine = curvatures(EYE, ref, T0, wave_factors(16, 0.5)) / 9
assert abs((fine[1] - fine[0]) / gap - 1) < 0.01
t_low = T0 / 4
cold = curvatures(EYE, unstressed_stretch(t_low) * EYE, t_low) / 9
gap_cold = cold[1] - cold[0]
assert 0 < gap_cold < gap / 4
for p in (TETRA, SHEAR):
    squeezed = curvatures(p, 0.98 * ref, T0)
    assert abs(squeezed[1] - squeezed[0]) < 4 * TOL

# Control: biaxial film strain breaks cubic symmetry, equality must fail.
# The size of the film gap holds for d measured from the strained film.
FILM = 0.004
ratio = 2 * c12[0] / c11[0]
film = np.diag([1 + FILM, 1 + FILM, 1 - ratio * FILM]) @ ref
OUT = np.diag([1.0, 0.0, -1.0])
pair = curvatures(OUT, film, T0) / 2
film_gap = pair[1] - pair[0]
film_formula = (T0 * entropy_slope(OUT, film, T0)**2
                / (2 * thermo(modes(film), T0)[2] * volume(film)))
assert film_gap > 3e-7
assert abs(film_gap / film_formula - 1) < 0.02
inplane = curvatures(SHEAR, film, T0) / 4
assert abs(inplane[1] - inplane[0]) < 0.02 * film_gap + 1e-8

# Neglected effect 1: full anharmonicity, classical sampling at fixed volume
CELLS = 3
side = 2 * CELLS
sites = [(i, j, k) for i in range(side) for j in range(side)
         for k in range(side) if (i + j + k) % 2 == 0]
index = {s: i for i, s in enumerate(sites)}
steps12 = np.vstack([HALF, -HALF])
neigh = np.array([[index[tuple(int(q) for q in (np.array(s) + b) % side)]
                   for b in steps12] for s in sites])
bond0 = (A0 * stretch / 2) * steps12[None, :, :]
natom = len(sites)


def bond_forces(u):
    v = bond0 + u[neigh] - u[:, None, :]
    r = np.sqrt(np.einsum("abk,abk->ab", v, v))
    e = np.exp(-ALPHA * (r - R0))
    slope = 2 * DEPTH * ALPHA * (e - e * e)
    force = np.einsum("ab,abk->ak", slope / r, v)
    return (force, 0.5 * DEPTH * np.sum(e * (e - 2)),
            0.5 * np.sum(slope * r))


def sample(t, steps, seed, blocks=20):
    """Block means of potential energy and virial; unit mass suffices."""
    rng = np.random.default_rng(seed)
    h, keep = 0.15, np.exp(-0.15)
    kick = np.sqrt(t * (1 - keep**2))
    u = np.zeros((natom, 3))
    v = np.sqrt(t) * rng.standard_normal((natom, 3))
    f = bond_forces(u)[0]
    rec = np.empty((steps, 2))
    for i in range(-1000, steps):
        v += 0.5 * h * f
        u += 0.5 * h * v
        v = keep * v + kick * rng.standard_normal((natom, 3))
        u += 0.5 * h * v
        f, pot, vir = bond_forces(u)
        v += 0.5 * h * f
        if i >= 0:
            rec[i] = pot, vir
    return rec.reshape(blocks, -1, 2).mean(axis=1)


supercell = wave_factors(side, 0.0)
eps = 1e-4
gamma_cl = -(np.log(modes((1 + eps) * ref, supercell)[1]).mean()
             - np.log(modes((1 - eps) * ref, supercell)[1]).mean()) / (6 * eps)
free = natom - 1
_, pot0, vir0 = bond_forces(np.zeros((natom, 3)))
t_tiny = 0.05 * T0
pot1, vir1 = sample(t_tiny, 8000, 1).mean(axis=0)
assert abs((pot1 - pot0) / (1.5 * t_tiny * free) - 1) < 0.03
assert abs((1 - (vir1 - vir0) / (3 * t_tiny * free))
           / (3 * gamma_cl) - 1) < 0.03
rate = (sample(1.3 * T0, 20000, 2) - sample(0.7 * T0, 20000, 3)) / (0.6 * T0)


def anharmonic_ratio(r):
    """Bulk-modulus gap relative to the classical quasi-harmonic gap."""
    c = 1.5 + r[..., 0] / free
    b = 1 - r[..., 1] / (3 * free)
    return (b * b / c) / (3 * gamma_cl**2)


anh = anharmonic_ratio(rate.mean(axis=0))
anh_err = anharmonic_ratio(rate).std(ddof=1) / np.sqrt(len(rate))

# Neglected effect 2: conduction electrons, one per atom, free-electron gas
density = 1e30 / vol
fermi = (sc.hbar**2 * (3 * np.pi**2 * density)**(2 / 3)
         / (2 * sc.m_e) / sc.e)
grid = np.linspace(0, 2, 40001)


def electron_energy(t):
    def number(mu):
        return np.trapezoid(1.5 * np.sqrt(grid) * expit((mu - grid) / t),
                            grid) - 1
    mu = brentq(number, 0.9, 1.1, xtol=1e-14)
    return np.trapezoid(1.5 * grid**1.5 * expit((mu - grid) / t), grid)


if not hasattr(np, "trapezoid"):
    np.trapezoid = np.trapz
tf = T0 / fermi
heat_el = (electron_energy(1.05 * tf) - electron_energy(0.95 * tf)) / (0.1 * tf)
assert abs(heat_el / (np.pi**2 / 2 * tf) - 1) < 0.01
gap_el = (T0 * (beta * vol + 2 / 3 * heat_el)**2
          / ((heat + heat_el) * vol))

# Neglected effect 3: heat leaving a line through two opposite side faces held
# at fixed temperature, with one common temperature for lattice and electrons.
# In copper the heat transfer between the two takes roughly 30 ps, which lowers
# the crossover to a few GHz.
WIDTH, DIFF = 100.0, 1.1                 # nm, cm^2/s (rough, copper)
diff_nm = DIFF * 1e14 / 1e12             # nm^2/ps
relax = WIDTH**2 / (np.pi**2 * diff_nm)
npt = 400
cell = WIDTH / (npt + 1)
lowest = eigh_tridiagonal(np.full(npt, 2 / cell**2),
                          np.full(npt - 1, -1 / cell**2),
                          eigvals_only=True, select="i",
                          select_range=(0, 0))[0]
assert abs(relax * diff_nm * lowest - 1) < 1e-3


def show(label, value, unit, fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}")


show("Morse depth", DEPTH, "eV", ".2f")
show("Morse range parameter", ALPHA, "1/angstrom", ".1f")
show("Morse bond length", R0, "angstrom", ".2f")
show("atomic mass", MASS_U, "u", ".3f")
show("temperature", TEMP_K, "K", ".0f")
show("temperature as energy", T0, "eV", ".5f")
show("unstressed lattice constant", A0 * stretch, "angstrom")
show("volume per atom", vol, "angstrom^3", ".3f")
show("heat capacity per atom, fixed strain", heat, "k_B")
show("volume expansion coefficient", alpha_v, "1/eV")
show("same, per kelvin", alpha_v * KB, "1/K", ".3e")
show("entropy slope beta", beta, "k_B/angstrom^3", ".5f")
show("entropy slope for shear xy", abs(s_shear), "k_B/angstrom^3", ".0e")
show("Grueneisen parameter gamma", gamma, "", ".3f")
for name, c in (("c11", c11), ("c12", c12), ("c11-c12", cdiff),
                ("c44", c44), ("B", bulk)):
    print(f"{name} isothermal, adiabatic: {c[0]:.5f}, {c[1]:.5f} eV/angstrom^3")
print(f"B isothermal, adiabatic: {bulk[0]*GPA:.2f}, {bulk[1]*GPA:.2f} GPa")
show("B gap, direct", gap, "eV/angstrom^3", ".6f")
show("B gap, from expansion", gap_formula, "eV/angstrom^3", ".6f")
show("B gap, direct", gap * GPA, "GPa", ".2f")
show("ratio B_S/B_T", bulk[1] / bulk[0], "")
show("c44 difference, size", abs(c44[1] - c44[0]), "eV/angstrom^3", ".0e")
show("c11-c12 difference, size", abs(cdiff[1] - cdiff[0]),
     "eV/angstrom^3", ".0e")
print("strain power of energy gap (dilation, tetragonal, shear): "
      + ", ".join(f"{p:.2f}" for p in powers))
show("strain used for temperature changes", d, "", ".3f")
show("temperature change, expansion", warm["dil"][1], "K", ".3f")
show("temperature change, compression", warm["dil"][0], "K", ".3f")
show("temperature change, (d,-d,0)", warm["tet"][1] * 1e3, "mK", ".3f")
show("temperature change, shear xy", warm["she"][1] * 1e3, "mK", ".3f")
show("B gap at 100 K", gap_cold, "eV/angstrom^3", ".6f")
show("film in-plane strain", FILM, "", ".3f")
show("film out-of-plane strain", -ratio * FILM, "", ".5f")
show("film gap for strain (d,0,-d), direct", film_gap, "eV/angstrom^3", ".3e")
show("film gap, from entropy slope", film_formula, "eV/angstrom^3", ".3e")
show("film gap relative to B gap", film_gap / gap, "", ".1e")
show("atoms in classical sampling", natom, "", "d")
show("anharmonic / quasi-harmonic B gap, classical", anh, "", ".3f")
show("statistical error of that ratio", anh_err, "", ".3f")
show("free-electron Fermi energy", fermi, "eV", ".2f")
show("electronic heat capacity per atom", heat_el, "k_B")
show("change of B gap by electrons", 100 * (gap_el / gap_formula - 1),
     "percent", ".2f")
show("line width", WIDTH, "nm", ".0f")
show("thermal diffusivity, rough", DIFF, "cm^2/s", ".1f")
show("thermal relaxation time of line", relax, "ps", ".1f")
show("crossover frequency 1/(2 pi time)", 1e3 / (2 * np.pi * relax),
     "GHz", ".0f")
print("no test failed")
```

It prints:

```
Morse depth: 0.27 eV
Morse range parameter: 1.8 1/angstrom
Morse bond length: 2.53 angstrom
atomic mass: 63.546 u
temperature: 400 K
temperature as energy: 0.03447 eV
unstressed lattice constant: 3.6121 angstrom
volume per atom: 11.782 angstrom^3
heat capacity per atom, fixed strain: 2.9152 k_B
volume expansion coefficient: 0.8418 1/eV
same, per kelvin: 7.254e-05 1/K
entropy slope beta: 0.46849 k_B/angstrom^3
entropy slope for shear xy: 8e-14 k_B/angstrom^3
Grueneisen parameter gamma: 1.893 
c11 isothermal, adiabatic: 0.84515, 0.87573 eV/angstrom^3
c12 isothermal, adiabatic: 0.41221, 0.44279 eV/angstrom^3
c11-c12 isothermal, adiabatic: 0.43294, 0.43294 eV/angstrom^3
c44 isothermal, adiabatic: 0.42307, 0.42307 eV/angstrom^3
B isothermal, adiabatic: 0.55653, 0.58710 eV/angstrom^3
B isothermal, adiabatic: 89.17, 94.06 GPa
B gap, direct: 0.030575 eV/angstrom^3
B gap, from expansion: 0.030575 eV/angstrom^3
B gap, direct: 4.90 GPa
ratio B_S/B_T: 1.0549 
c44 difference, size: 7e-11 eV/angstrom^3
c11-c12 difference, size: 2e-11 eV/angstrom^3
strain power of energy gap (dilation, tetragonal, shear): 2.00, 4.01, 4.02
strain used for temperature changes: 0.001 
temperature change, expansion: -2.268 K
temperature change, compression: 2.276 K
temperature change, (d,-d,0): -0.282 mK
temperature change, shear xy: -0.730 mK
B gap at 100 K: 0.004733 eV/angstrom^3
film in-plane strain: 0.004 
film out-of-plane strain: -0.00390 
film gap for strain (d,0,-d), direct: 1.735e-06 eV/angstrom^3
film gap, from entropy slope: 1.735e-06 eV/angstrom^3
film gap relative to B gap: 5.7e-05 
atoms in classical sampling: 108 
anharmonic / quasi-harmonic B gap, classical: 0.939 
statistical error of that ratio: 0.004 
free-electron Fermi energy: 7.04 eV
electronic heat capacity per atom: 0.0242 k_B
change of B gap by electrons: -0.24 percent
line width: 100 nm
thermal diffusivity, rough: 1.1 cm^2/s
thermal relaxation time of line: 9.2 ps
crossover frequency 1/(2 pi time): 17 GHz
no test failed
```
